# Detailed Balance from Kinetically Resolved Barriers in a Cluster Expansion: test program

```python
# Result under test: if every vacancy exchange s -> t has the barrier
#   B(s->t) = K + (E(t) - E(s))/2,
# with K equal for the exchange and its reverse, and equal prefactors both ways,
# then detailed balance holds with weights exp(-E/kT).
# E: cluster-expansion energy (eV); K: kinetically resolved barrier (eV);
# Z: number of Cr first neighbours of the vacancy; kT: thermal energy (eV).
# Model: fcc periodic cell, 27 sites, 1 vacancy, 3 Cr, 23 Ni.
# Configurations differing only by a translation are merged (vacancy at site 0).
import itertools
import numpy as np
import scipy.sparse as sp
from scipy.sparse.csgraph import connected_components
from scipy.integrate import trapezoid
from scipy import constants as const

T = 1273.0
kT = const.k * T / const.e
J1, J2, W, J3 = 0.06, -0.02, -0.03, 0.02      # eV, cluster interactions
K_NI, K_CR = 1.10, 0.90                       # eV, barriers in pure Ni surroundings
L_WIN, L_SIDE = 0.03, 0.01                    # eV per Cr near the bond
NU_NI, NU_CR = 5e12, 6e12                     # 1/s
N_CR, CELL = 3, 3

# ---------- lattice geometry ----------
primitive = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]]) / 2
vectors = list(itertools.product(range(-2, 3), repeat=3))
length2 = {v: float(np.sum((np.array(v) @ primitive) ** 2)) for v in vectors}
first = [v for v in vectors if abs(length2[v] - 0.5) < 1e-9]
second = [v for v in vectors if abs(length2[v] - 1.0) < 1e-9]
assert len(first) == 12 and len(second) == 6
first_set = set(first)


def add(u, v):
    return tuple(a + b for a, b in zip(u, v))


def sub(u, v):
    return tuple(a - b for a, b in zip(u, v))


def site(v):
    a, b, c = (x % CELL for x in v)
    return (a * CELL + b) * CELL + c


sites = list(itertools.product(range(CELL), repeat=3))
n_sites = len(sites)


def adjacency(shell):
    m = np.zeros((n_sites, n_sites))
    for r in sites:
        for d in shell:
            m[site(r), site(add(r, d))] += 1
    return m


A1, A2 = adjacency(first), adjacency(second)
assert A1.max() == 1 and A2.max() == 1

# ---------- configurations and their energies ----------
combos = np.array(list(itertools.combinations(range(1, n_sites), N_CR)))
n_states = len(combos)
occ = np.zeros((n_states, n_sites), dtype=np.int64)
occ[np.arange(n_states)[:, None], combos] = 1
powers = 2 ** np.arange(n_sites, dtype=np.int64)
keys = occ @ powers
order = np.argsort(keys)
occ, keys = occ[order], keys[order]

pairs1 = ((occ @ A1) * occ).sum(1) / 2
pairs2 = ((occ @ A2) * occ).sum(1) / 2
Z = occ @ A1[0]
triangles = np.zeros(n_states)
for d1, d2 in itertools.combinations(first, 2):
    if sub(d1, d2) in first_set:
        triangles += occ[:, site(d1)] * occ[:, site(d2)]
E = J1 * pairs1 + J2 * pairs2 + W * Z + J3 * triangles

# ---------- all directed exchanges ----------
shape = (n_states, 12)
target = np.zeros(shape, dtype=np.int64)
is_cr = np.zeros(shape, dtype=bool)
n_win, n_start, n_end = np.zeros(shape), np.zeros(shape), np.zeros(shape)
opposite = np.array([first.index(sub((0, 0, 0), d)) for d in first])
for k, d in enumerate(first):
    atom = occ[:, site(d)]
    moved = occ[:, [site(add(r, d)) for r in sites]].copy()
    moved[:, 0] = 0
    moved[:, site(sub((0, 0, 0), d))] = atom
    new_keys = moved @ powers
    target[:, k] = np.searchsorted(keys, new_keys)
    assert np.array_equal(keys[target[:, k]], new_keys)
    is_cr[:, k] = atom == 1
    window = [e for e in first if sub(e, d) in first_set]
    start = [e for e in first if e != d and e not in window]
    ends = [add(d, e) for e in first]
    end = [r for r in ends if r != (0, 0, 0) and r not in first_set]
    assert (len(window), len(start), len(end)) == (4, 7, 7)
    n_win[:, k] = occ[:, [site(r) for r in window]].sum(1)
    n_start[:, k] = occ[:, [site(r) for r in start]].sum(1)
    n_end[:, k] = occ[:, [site(r) for r in end]].sum(1)


def reverse(x):
    """Value of a directed quantity for the reverse of each exchange."""
    return x[target, opposite[None, :]]


own_index = np.repeat(np.arange(n_states), 12)
assert np.array_equal(reverse(target).ravel(), own_index)
dE = E[target] - E[:, None]
nu = np.where(is_cr, NU_CR, NU_NI)


def kra(side_start, side_end):
    base = np.where(is_cr, K_CR, K_NI)
    return base + L_WIN * n_win + side_start * n_start + side_end * n_end


def rates(barrier):
    return nu * np.exp(-barrier / kT)


def normalise(w):
    return w / w.sum()


def stationary(rate):
    """Long-time solution of the rate equation, started from equal weights."""
    gain = sp.csr_matrix((rate.ravel(), (target.ravel(), own_index)),
                         shape=(n_states, n_states))
    out = rate.sum(1)
    scale = 1.05 * out.max()
    step = (gain / scale + sp.diags(1 - out / scale)).tocsr()
    p = np.full(n_states, 1 / n_states)
    for block in range(200):
        old = p
        for _ in range(400):
            p = step @ p
        p = normalise(p)
        if np.max(np.abs(p / old - 1)) < 1e-12:
            return p
    raise AssertionError("stationary state not converged")


def log_gap(p, q):
    return np.max(np.abs(np.log(p / q)))


def flux_gap(p, rate):
    """Largest |ln(forward flux / reverse flux)| over all exchanges."""
    return np.max(np.abs(np.log(p[:, None] * rate / (p[target] * reverse(rate)))))


def net_fraction(p, rate):
    f, r = p[:, None] * rate, p[target] * reverse(rate)
    return np.abs(f - r).sum() / (f + r).sum()


def loop_gap(rate):
    """Largest |ln(rate product one way / other way)| on triangles of Ni hops."""
    log_ratio = np.log(rate / reverse(rate))
    s0 = np.arange(n_states)
    largest = 0.0
    for k1, d1 in enumerate(first):
        for k2, d2 in enumerate(first):
            back = sub((0, 0, 0), add(d1, d2))
            if back not in first_set:
                continue
            k3 = first.index(back)
            s1 = target[s0, k1]
            s2 = target[s1, k2]
            only_ni = ~(is_cr[s0, k1] | is_cr[s1, k2] | is_cr[s2, k3])
            assert np.array_equal(target[s2, k3][only_ni], s0[only_ni])
            total = log_ratio[s0, k1] + log_ratio[s1, k2] + log_ratio[s2, k3]
            largest = max(largest, np.abs(total[only_ni]).max())
    return largest


graph = sp.csr_matrix((np.ones(target.size), (own_index, target.ravel())),
                      shape=(n_states, n_states))
assert connected_components(graph, directed=True, connection="strong")[0] == 1

# ---------- the main claim ----------
boltz = normalise(np.exp(-E / kT))
K = kra(L_SIDE, L_SIDE)
B = K + dE / 2
assert B.min() > 0
rate = rates(B)
p_main = stationary(rate)
gap_main, flux_main = log_gap(p_main, boltz), flux_gap(boltz, rate)
assert gap_main < 1e-8 and flux_main < 1e-10
assert net_fraction(p_main, rate) < 1e-8 and loop_gap(rate) < 1e-10
assert log_gap(boltz, np.full(n_states, 1 / n_states)) > 0.5

# ---------- errors in K keep the stationary law, independent errors in B do not ----------
NOISE = 0.02
noise = np.random.default_rng(7).normal(0, NOISE, shape)
rate_sym = rates(B + (noise + reverse(noise)) / np.sqrt(2))
gap_sym = log_gap(stationary(rate_sym), boltz)
assert gap_sym < 1e-8
rate_ind = rates(B + noise)
p_ind = stationary(rate_ind)
net_ind = net_fraction(p_ind, rate_ind)
assert net_ind > 1e-3

# ---------- local expansion without end-swap symmetry ----------
DELTA = 0.05
K_asym = kra(L_SIDE + DELTA / 2, L_SIDE - DELTA / 2)
rate_asym = rates(K_asym + dE / 2)
p_asym = stationary(rate_asym)
gap_asym = log_gap(p_asym, normalise(np.exp(-(E - DELTA * Z) / kT)))
assert gap_asym < 1e-8 and log_gap(p_asym, boltz) > 0.1
# Asymmetry for Ni hops only: a Cr hop conserves Z + (Cr-Cr first-neighbour pairs),
# so the chain is still reversible, with another wrong energy.
rate_one = rates(np.where(is_cr, K, K_asym) + dE / 2)
p_one = stationary(rate_one)
gap_one = log_gap(p_one, normalise(np.exp(-(E - DELTA * (Z + pairs1)) / kT)))
assert gap_one < 1e-8 and log_gap(p_one, boltz) > 0.1
assert net_fraction(p_one, rate_one) < 1e-8
# Many-body asymmetry: not the difference of any state function.
rate_many = rates(K + DELTA * n_win * (n_start - n_end) / 2 + dE / 2)
p_many = stationary(rate_many)
net_many, loop_many = net_fraction(p_many, rate_many), loop_gap(rate_many)
assert loop_many > 0.1 and net_many > 1e-4

# ---------- wrong weight of the end-state difference ----------
WEIGHT = 0.6
p_weight = stationary(rates(K + WEIGHT * dE))
gap_weight = log_gap(p_weight, normalise(np.exp(-2 * WEIGHT * E / kT)))
assert gap_weight < 1e-8 and log_gap(p_weight, boltz) > 0.1

# ---------- negative barriers: clipping and its repair ----------
K_LOW = 0.02
raw = K_LOW + dE / 2
negative = np.mean(raw < 0)
assert negative > 0
rate_clip = rates(np.maximum(raw, 0))
p_clip = stationary(rate_clip)
gap_clip, flux_clip = log_gap(p_clip, boltz), flux_gap(boltz, rate_clip)
assert gap_clip > 0.01 and flux_clip > 0.01
rate_fix = rates(np.maximum(K_LOW, np.abs(dE) / 2) + dE / 2)
gap_fix = log_gap(stationary(rate_fix), boltz)
assert gap_fix < 1e-8

# ---------- visits versus residence time ----------
out_rate = rate.sum(1)
p_visit = stationary(rate / out_rate[:, None])
gap_visit = log_gap(p_visit, normalise(boltz * out_rate))
assert gap_visit < 1e-8 and log_gap(p_visit, boltz) > 0.1

# ---------- prefactors and K from rates on a continuous potential ----------
# Unit mass; minima at x = -1 and x = +1, one saddle between them.
H0, TILT, KY, Q = 1.0, 0.15, 4.0, 0.3


def pes(x, y):
    return (H0 * (x * x - 1) ** 2 + TILT * (x - x ** 3 / 3)
            + 0.5 * KY * np.exp(Q * x) * y * y)


def hessian(x, y, h=1e-3):
    xx = (pes(x + h, y) - 2 * pes(x, y) + pes(x - h, y)) / h ** 2
    yy = (pes(x, y + h) - 2 * pes(x, y) + pes(x, y - h)) / h ** 2
    xy = (pes(x + h, y + h) - pes(x + h, y - h)
          - pes(x - h, y + h) + pes(x - h, y - h)) / (4 * h * h)
    return np.array([[xx, xy], [xy, yy]])


xs = TILT / (4 * H0)
eig_saddle = np.linalg.eigvalsh(hessian(xs, 0.0))
assert eig_saddle[0] < 0 < eig_saddle[1]
nu_left, nu_right = (np.sqrt(np.linalg.det(hessian(x, 0.0)) / eig_saddle[1])
                     / (2 * np.pi) for x in (-1.0, 1.0))
e_left, e_right, e_saddle = pes(-1.0, 0.0), pes(1.0, 0.0), pes(xs, 0.0)
k_pes = e_saddle - (e_left + e_right) / 2
y = np.linspace(-1, 1, 401)


def quadrature_rates(t):
    flux = np.sqrt(t / (2 * np.pi)) * trapezoid(np.exp(-pes(xs, y) / t), y)
    result = []
    for lo, hi in ((-2.2, xs), (xs, 2.2)):
        x = np.linspace(lo, hi, 2001)
        weight = np.exp(-pes(x[:, None], y[None, :]) / t)
        result.append(flux / trapezoid(trapezoid(weight, y, axis=1), x))
    return result


ratio_error, mean_error, ratio_values = [], [], []
for t in (0.02, 0.01):
    kf, kr = quadrature_rates(t)
    predicted = np.log(nu_left / nu_right) - (e_right - e_left) / t
    ratio_values.append((np.log(kf / kr), predicted))
    ratio_error.append(np.log(kf / kr) - predicted)
    mean_error.append(0.5 * np.log(kf * kr)
                      - (0.5 * np.log(nu_left * nu_right) - k_pes / t))
# The remaining errors are anharmonic and must fall in proportion to temperature.
for err in (ratio_error, mean_error):
    assert abs(err[0]) < 0.02 and 1.7 < err[0] / err[1] < 2.3
assert abs(np.log(nu_left / nu_right)) > 0.1

# ---------- one worked exchange: the most uphill Cr exchange ----------
s, k = np.unravel_index(np.argmax(np.where(is_cr, dE, -np.inf)), shape)
t_state, k_back = target[s, k], opposite[k]
flux_f = boltz[s] * rate[s, k]
flux_r = boltz[t_state] * rate[t_state, k_back]
assert abs(flux_f / flux_r - 1) < 1e-10

# ---------- sizes of neglected effects ----------
quantum = const.h * NU_CR / (const.k * T)
wigner = 1 + quantum ** 2 / 24
MODES, SHIFT, E_VAC = 36, 0.01, 1.4
vib_factor = (1 + SHIFT) ** MODES
vac_fraction = np.exp(-E_VAC / kT)
residence = 1 / out_rate.max()


def counts(i):
    return (f"{pairs1[i]:.0f}, {pairs2[i]:.0f}, {Z[i]:.0f}, {triangles[i]:.0f}")


print(f"Temperature {T:.0f} K, kT = {kT:.5f} eV")
print(f"Cr-Cr 1st, 2nd neighbour: {J1:.3f}, {J2:.3f} eV")
print(f"Vacancy-Cr pair, vacancy-Cr-Cr triangle: {W:.3f}, {J3:.3f} eV")
print(f"K in pure Ni surroundings, Ni and Cr hop: {K_NI:.2f}, {K_CR:.2f} eV")
print(f"K per Cr on window site, on side site: {L_WIN:.3f}, {L_SIDE:.3f} eV")
print(f"Prefactors Ni, Cr: {NU_NI:.1e}, {NU_CR:.1e} 1/s")
print(f"Sites {n_sites}, Cr {N_CR}, Cr share of atoms {100*N_CR/(n_sites-1):.1f} %")
print(f"Configurations {n_states}, directed exchanges {target.size}")
print(f"Barrier range: {B.min():.4f} to {B.max():.4f} eV")
print(f"Main: max |ln(stationary/Boltzmann)| = {gap_main:.1e}")
print(f"Main: max |ln(forward/reverse flux)| = {flux_main:.1e}")
print("Worked exchange (Cr hop); counts: CrCr1, CrCr2, VCr, VCrCr")
print(f"  counts initial: {counts(s)}")
print(f"  counts final: {counts(t_state)}")
print(f"  Cr on window, start side, end side: {n_win[s,k]:.0f}, "
      f"{n_start[s,k]:.0f}, {n_end[s,k]:.0f}")
print(f"  E initial, final, difference: {E[s]:.4f}, {E[t_state]:.4f}, {dE[s,k]:.4f} eV")
print(f"  K = {K[s,k]:.4f} eV")
print(f"  barriers forward, reverse: {B[s,k]:.4f}, {B[t_state,k_back]:.4f} eV")
print(f"  rates forward, reverse: {rate[s,k]:.4e}, {rate[t_state,k_back]:.4e} 1/s")
print(f"  probabilities initial, final: {boltz[s]:.4e}, {boltz[t_state]:.4e}")
print(f"  fluxes forward, reverse: {flux_f:.5e}, {flux_r:.5e} 1/s")
print(f"Barrier error used in tests: {NOISE:.3f} eV (standard deviation)")
print(f"  symmetric error: max |ln(stationary/Boltzmann)| = {gap_sym:.1e}")
print(f"  independent errors: net share of traffic = {100*net_ind:.2f} %")
print(f"Start-end asymmetry delta = {DELTA:.3f} eV per Cr")
print(f"  all hops: mismatch to energy E - delta*Z = {gap_asym:.1e}")
print(f"  all hops: max |ln(stationary/Boltzmann)| = {log_gap(p_asym, boltz):.3f}")
print(f"  Ni hops only: mismatch to E - delta*(Z + CrCr1) = {gap_one:.1e}")
print(f"  Ni hops only: max |ln(stationary/Boltzmann)| = {log_gap(p_one, boltz):.3f}")
print(f"  many-body: largest |ln(ratio of rate products)| on three-site Ni loops = {loop_many:.3f}")
print(f"  many-body: net share of traffic = {100*net_many:.3f} %")
print(f"Weight a = {WEIGHT:.2f}: effective temperature {T/(2*WEIGHT):.1f} K")
print(f"  mismatch to Boltzmann law at that temperature = {gap_weight:.1e}")
print(f"Low-barrier test K = {K_LOW:.3f} eV: barriers below zero, some only by rounding of exact zeros: {100*negative:.2f} %")
print(f"  clipped: max |ln(forward/reverse flux)| = {flux_clip:.3f}")
print(f"  clipped: max |ln(stationary/Boltzmann)| = {gap_clip:.3f}")
print(f"  repaired: max |ln(stationary/Boltzmann)| = {gap_fix:.1e}")
print(f"Visit law: mismatch to probability*exit rate = {gap_visit:.1e}")
print("Mean number of Cr neighbours of the vacancy:")
print(f"  random {Z.mean():.4f}, Boltzmann {boltz@Z:.4f}, stationary {p_main@Z:.4f}")
print(f"  per visit {p_visit@Z:.4f}, asymmetric K {p_asym@Z:.4f}, "
      f"wrong weight {p_weight@Z:.4f}")
print(f"2D potential: E left, right, saddle = {e_left:.4f}, {e_right:.4f}, "
      f"{e_saddle:.4f} eV")
print(f"  K = {k_pes:.4f} eV, prefactor ratio = {nu_left/nu_right:.4f}")
for t, values, err in zip((0.02, 0.01), ratio_values, mean_error):
    print(f"  kT {t:.2f} eV: ln(kf/kr) quadrature {values[0]:.5f}, "
          f"harmonic {values[1]:.5f}")
    print(f"    error of ln sqrt(kf*kr) from K: {err:.5f}")
print(f"Tunnelling: h*nu/kT = {quantum:.4f}, Wigner factor = {wigner:.5f}")
print(f"Vibrations: {MODES} modes shifted {100*SHIFT:.0f} %: factor {vib_factor:.3f}")
print(f"Vacancy fraction: cell {1/n_sites:.4f}, real {vac_fraction:.1e} "
      f"(rough {E_VAC:.1f} eV)")
print(f"Shortest mean residence {residence:.2e} s = {residence*NU_CR:.0f} Cr periods")
print(f"Energy-difference error {NOISE:.3f} eV: population factor "
      f"{np.exp(NOISE/kT):.3f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Temperature 1273 K, kT = 0.10970 eV
Cr-Cr 1st, 2nd neighbour: 0.060, -0.020 eV
Vacancy-Cr pair, vacancy-Cr-Cr triangle: -0.030, 0.020 eV
K in pure Ni surroundings, Ni and Cr hop: 1.10, 0.90 eV
K per Cr on window site, on side site: 0.030, 0.010 eV
Prefactors Ni, Cr: 5.0e+12, 6.0e+12 1/s
Sites 27, Cr 3, Cr share of atoms 11.5 %
Configurations 2600, directed exchanges 31200
Barrier range: 0.8100 to 1.1900 eV
Main: max |ln(stationary/Boltzmann)| = 3.3e-15
Main: max |ln(forward/reverse flux)| = 3.3e-15
Worked exchange (Cr hop); counts: CrCr1, CrCr2, VCr, VCrCr
  counts initial: 1, 2, 3, 0
  counts final: 3, 0, 1, 0
  Cr on window, start side, end side: 0, 2, 0
  E initial, final, difference: -0.0700, 0.1500, 0.2200 eV
  K = 0.9200 eV
  barriers forward, reverse: 1.0300, 0.8100 eV
  rates forward, reverse: 5.0165e+08, 3.7272e+09 1/s
  probabilities initial, final: 8.2120e-04, 1.1053e-04
  fluxes forward, reverse: 4.11957e+05, 4.11957e+05 1/s
Barrier error used in tests: 0.020 eV (standard deviation)
  symmetric error: max |ln(stationary/Boltzmann)| = 3.8e-15
  independent errors: net share of traffic = 7.33 %
Start-end asymmetry delta = 0.050 eV per Cr
  all hops: mismatch to energy E - delta*Z = 5.0e-15
  all hops: max |ln(stationary/Boltzmann)| = 0.778
  Ni hops only: mismatch to E - delta*(Z + CrCr1) = 3.7e-15
  Ni hops only: max |ln(stationary/Boltzmann)| = 1.469
  many-body: largest |ln(ratio of rate products)| on three-site Ni loops = 0.912
  many-body: net share of traffic = 3.934 %
Weight a = 0.60: effective temperature 1060.8 K
  mismatch to Boltzmann law at that temperature = 2.9e-15
Low-barrier test K = 0.020 eV: barriers below zero, some only by rounding of exact zeros: 8.31 %
  clipped: max |ln(forward/reverse flux)| = 0.820
  clipped: max |ln(stationary/Boltzmann)| = 0.589
  repaired: max |ln(stationary/Boltzmann)| = 1.8e-15
Visit law: mismatch to probability*exit rate = 2.7e-15
Mean number of Cr neighbours of the vacancy:
  random 1.3846, Boltzmann 1.5642, stationary 1.5642
  per visit 1.5564, asymmetric K 1.8478, wrong weight 1.5991
2D potential: E left, right, saddle = -0.1000, 0.1000, 1.0028 eV
  K = 1.0028 eV, prefactor ratio = 0.7691
  kT 0.02 eV: ln(kf/kr) quadrature -10.26062, harmonic -10.26248
    error of ln sqrt(kf*kr) from K: -0.00392
  kT 0.01 eV: ln(kf/kr) quadrature -20.26156, harmonic -20.26248
    error of ln sqrt(kf*kr) from K: -0.00194
Tunnelling: h*nu/kT = 0.2262, Wigner factor = 1.00213
Vibrations: 36 modes shifted 1 %: factor 1.431
Vacancy fraction: cell 0.0370, real 2.9e-06 (rough 1.4 eV)
Shortest mean residence 1.78e-10 s = 1067 Cr periods
Energy-difference error 0.020 eV: population factor 1.200
ALL CHECKS PASSED
```
